# When a Straight Poole-Frenkel Plot Does Not Identify Oxide Conduction

**The argument under review.** The authors measure the current density $J$ through a thermally grown SiO₂ tunnel oxide at 300 K. They plot $\ln(J/F)$ against $\sqrt F$, where $F$ is the magnitude of the oxide field, and obtain a line with $R^2$ above 0.999. They conclude that electrons leave Coulomb traps by Poole-Frenkel emission.

My objection concerns the inference. Poole-Frenkel emission predicts a particular slope as well as a line, and the manuscript never asks what its slope implies. I therefore examine model currents whose mechanism is known in advance. All values quoted below for them are computed, not measured.

**1. The slope that the mechanism requires**

Take a trap that is neutral when filled and positive when empty. Let $x$ be the electron's distance from it along the direction in which the field pushes the electron. With $K$ the relative permittivity felt during escape and $a=q^2/(4\pi\varepsilon_0K)$, the potential energy is

$$U(x)=-\frac{a}{x}-qFx .$$

At the barrier top $U'=a/x^2-qF=0$, so $x_m=\sqrt{a/(qF)}$. Both terms of $U$ then equal $-\sqrt{aqF}$, and the top lies below the zero-field band edge by

$$2\sqrt{aqF}=\beta\sqrt F,\qquad \beta=\sqrt{\frac{q^3}{\pi\varepsilon_0K}} .$$

A trap of depth $\phi_t$ thus presents the barrier $\phi=\phi_t-\beta\sqrt F$.

The free-electron density $n$ also depends on how the traps are filled. Let there be $N_D$ traps and $N_A$ compensating acceptors, all negatively charged. Neutrality gives $N_A+n$ empty traps, leaving $N_D-N_A-n$ filled. If capture is unaffected by the field, the balance of emission and capture reads

$$\frac{n(N_A+n)}{N_D-N_A-n}=N_1e^{-\phi/kT},$$

where $N_1$ is an effective density of states. For $n\ll N_A$, and $n$ also small beside $N_D-N_A$, this gives $n\propto e^{-\phi/kT}$. For $N_A\ll n\ll N_D$ it gives $n^2\propto e^{-\phi/kT}$. Both limits are $n\propto e^{-\phi/rkT}$, with $r=1$ and $r=2$ respectively.

The second limit is fragile. For $\phi_t=1.0$ eV, $F=0.35$ MV/cm, 300 K and $N_1=N_D$, the uncompensated free fraction is $n/N_D=1.5\times10^{-6}$. Compensation equal to that fraction already reduces $r$ from 2 to 1.38. In this model $r=2$ therefore needs evidence of extremely weak compensation.

With a field-independent mobility $\mu$, $J=q\mu nF$. Division by $F$ removes the drift factor, and the slope against $\sqrt F$ is

$$m=\frac{\beta}{rkT}\quad\Longrightarrow\quad K=\frac{q^3}{\pi\varepsilon_0(rkTm)^2}.$$

At fixed $r$, the trap depth affects only the intercept. The slope carries the permittivity, and changing $r$ from 1 to 2 divides the inferred $K$ by four.

**2. Which permittivity is reasonable?**

If the electron escapes before the ions move, $K$ is the high-frequency constant, here the squared refractive index $1.46^2=2.13$. If the lattice follows completely, $K$ is the static constant, about 3.9.

At 0.35 MV/cm the barrier top is 4.4 nm from the trap. An electron of mass $0.42m_0$ moving at $\sqrt{kT/m^*}$ covers this in 42 fs. Lattice vibrations of roughly 0.06 and 0.13 eV have periods of 69 and 32 fs. This estimate does not justify insisting on the purely electronic value, so I accept the interval between the two constants. Widened by 15% at each end for field error and modest tunnelling, it runs from 1.81 to 4.48.

For $K=2.13$, $\beta=0.520$ eV per $\sqrt{\text{MV/cm}}$. With $kT=0.02585$ eV and $r=1$, the ideal slope is $0.5198/0.02585=20.11$ in units of $(\text{MV/cm})^{-1/2}$, used for all slopes below. Since $K\propto m^{-2}$ at fixed temperature, any other slope at 300 K gives

$$K=2.132\left(\frac{20.11}{m}\right)^2 .$$

**3. Tunnelling also draws a line**

Consider Fowler-Nordheim tunnelling from a contact through a triangular barrier of height $\phi_b$. The WKB exponent is

$$\frac{2}{\hbar}\int_0^{\phi_b/qF}\!\sqrt{2m^*(\phi_b-qFx)}\,dx
=\frac{4\sqrt{2m^*}\,\phi_b^{3/2}}{3\hbar qF}\equiv\frac BF .$$

An electron whose energy of normal motion lies $\epsilon$ below the Fermi level sees $\phi_b+\epsilon$. To first order the exponent grows by $c\epsilon$, with $c=2\sqrt{2m^*\phi_b}/(\hbar qF)$. At zero temperature, counting transverse states with mass $m_0$ gives

$$J=\frac{4\pi m_0q}{h^3}e^{-B/F}\int_0^\infty \epsilon e^{-c\epsilon}d\epsilon
=\frac{4\pi m_0q}{h^3c^2}e^{-B/F}=AF^2e^{-B/F},$$

because the integral is $1/c^2$ and $c\propto1/F$. On Poole-Frenkel axes, put $s=\sqrt F$:

$$\ln\frac JF=\ln A+2\ln s-\frac B{s^2},\qquad
\frac{d\ln(J/F)}{ds}=\frac2{\sqrt F}+\frac{2B}{F^{3/2}} .$$

This slope is not constant, but a short window hides the change. Suppose the slope varies linearly by a fraction $\pm\delta$ about its mean. With $u$ running from $-1$ to 1 across the window, the curve is proportional to $u+\delta u^2/2$. The variance of $u$ is $1/3$ and that of $u^2$ is $4/45$, so

$$1-R^2\simeq\frac{(\delta^2/4)(4/45)}{1/3}=\frac{\delta^2}{15}.$$

Between 5.8 and 6.6 MV/cm the dominant term falls by the factor $(5.8/6.6)^{3/2}=0.82$, so $\delta\simeq0.097$ and $1-R^2\simeq6\times10^{-4}$ for densely spaced points. The nine equally spaced fields used in the fits below weight the ends more and give about $7\times10^{-4}$. A slope change of nearly one fifth still leaves $R^2$ near 0.999.

For $\phi_b=3.1$ eV and $m^*=0.42m_0$, $B=241.6$ MV/cm. I computed the current at 300 K by integrating the electron supply with the WKB transmission. In this window the fit gives $R^2=0.9993$ and $m=31.42$, hence

$$K=2.132(20.11/31.42)^2=0.87 .$$

This is below the vacuum value and far below the squared index. The line is straight, and the Poole-Frenkel reading is untenable. These values require a film thicker than the tunnelling distance $\phi_b/qF$, 5.3 nm at 5.8 MV/cm and 3.8 nm at 8.2 MV/cm. In a thinner film the barrier is a trapezoid and the slope is smaller: for 5 nm this window gives $K=1.44$.

**4. The slope test can be passed by accident**

The authors might reply that their own slope gives a sensible permittivity. That would strengthen their case without settling it. Neglecting the small term $2/\sqrt F$, the tunnelling slope equals the ideal Poole-Frenkel slope when

$$\frac{2B}{F^{3/2}}=\frac\beta{kT},\qquad
F=\left(\frac{2BkT}{\beta}\right)^{2/3}\simeq8.3\ \text{MV/cm}$$

at 300 K. This field is within the high-field range of the oxide. For the same tunnelling model between 8.2 and 9.2 MV/cm, the fit gives $R^2=0.9994$, $m=19.24$ and

$$K=2.132(20.11/19.24)^2=2.33 .$$

Both the straightness and the permittivity are now acceptable, although the current contains no trap emission at all.

Temperature separates this current from the classical Poole-Frenkel law. The slope of that law, with constant $K$ and $r$, must fall as $1/T$, from 20.11 at 300 K to 15.08 at 400 K. For tunnelling, temperature enters through the supply. Let $\eta=-\epsilon$ be the energy above the Fermi level. The zero-temperature supply is replaced by $kT\ln(1+e^{-\eta/kT})$, and integration by parts gives

$$\int_{-\infty}^{\infty}e^{c\eta}kT\ln(1+e^{-\eta/kT})d\eta
=\frac1c\int_{-\infty}^{\infty}\frac{e^{c\eta}}{1+e^{\eta/kT}}d\eta
=\frac{\pi kT}{c\sin(\pi ckT)} .$$

The boundary terms vanish for $0<ckT<1$, and the last step uses $\int_{-\infty}^{\infty}e^{pu}/(1+e^u)\,du=\pi/\sin(\pi p)$ for $0<p<1$. Relative to $1/c^2$, the current is multiplied by $\pi ckT/\sin(\pi ckT)$. Since $c$ falls with field, so does this factor, and heating slightly reduces the slope.

In the same field window at 400 K the computed slope is 18.97, only 1.4% below its value at 300 K. The implied permittivity becomes

$$K=2.132(15.08/18.97)^2=1.35,$$

outside the accepted interval. Nothing in the dielectric has changed: a nearly constant slope has been interpreted with a larger $kT$.

The size of the current is a weaker discriminator. At 8.7 MV/cm, heating from 300 to 400 K raises the tunnelling current by a factor of 1.19. Classical emission from a 2.5 eV trap would rise by a factor of $1.15\times10^4$, but emission from a shallower trap would rise less. The required change of slope does not depend on trap depth, provided that a barrier of many $kT$ remains. At this field the lowering is 1.53 eV, so the classical law does not apply to traps shallower than that.

**5. The factor $r$ must not be a fitting parameter**

Schottky emission over a contact barrier shows why. The image potential is $-q^2/(16\pi\varepsilon_0Kx)=-a/(4x)$. Replacing $a$ by $a/4$ in Section 1 halves the lowering, to $\beta\sqrt F/2$. Classically $J\propto T^2\exp[-(\phi_b-\beta\sqrt F/2)/kT]$, so division by $F$ leaves the slope $\beta/(2kT)-2/\sqrt F$.

For a 1.0 eV barrier between 0.2 and 0.5 MV/cm, the end-to-end classical slope is

$$10.05-\frac{\ln(0.5/0.2)}{\sqrt{0.5}-\sqrt{0.2}}=6.5 .$$

The WKB transmission integral, which includes tunnelling just below the top, gives 8.34 with $R^2=0.997$. With $r=1$ this means $K=12.4$, and the mechanism is rejected. With $r=2$ it means $K=3.1$, and the wrong mechanism is accepted at this temperature; at 400 K the same reading gives 4.9. These numbers depend on the treatment of the contact, because WKB is rough for so narrow a barrier top. Solving the Schrödinger equation directly gives a slope of 7.9 at 300 K ($K=3.5$ for $r=2$) with smooth matching to the image potential, and 5.9 ($K=6.1$, outside the interval) if that potential is cut off 6 eV below the band edge. The example therefore shows that $r=2$ can admit Schottky emission, not that it always does. A value of $r$ chosen because it repairs the permittivity removes much of the power of a test at a single temperature.

**6. Where the classical barrier picture stops**

There is a further objection to a Poole-Frenkel reading near 9 MV/cm. The magnitude of the curvature at the trap barrier top is $2a/x_m^3$, so the inverted parabola has frequency

$$\omega=\sqrt{\frac{2a}{m^*x_m^3}}=\left[\frac{2(qF)^{3/2}}{m^*\sqrt a}\right]^{1/2}\propto F^{3/4}.$$

At energy $E$ relative to the top, its transmission is $1/(1+e^{-2\pi E/\hbar\omega})$. I weight this by $e^{-E/kT}$ and divide by the classical result. With $u=-2\pi E/\hbar\omega$ and $p=\hbar\omega/(2\pi kT)$, the gain in escape rate is

$$p\int_{-\infty}^{\infty}\frac{e^{pu}}{1+e^u}du=\frac{\pi p}{\sin\pi p}
=\frac\theta{\sin\theta},\qquad\theta=\frac{\hbar\omega}{2kT}.$$

The expression diverges at $\theta=\pi$. The actual rate stays finite because the barrier is not a parabola far below its top, but escape is then no longer governed by the top. For the present parameters this happens at 1.53 MV/cm at 300 K. At 8.7 MV/cm, the integral for a 2.5 eV trap gives a rate $3\times10^{11}$ times the classical one. A slope that agrees with the classical formula at such a field cannot be explained by that formula within this model. Escape from the trap is then itself mostly tunnelling, so its slope also changes little with temperature. At these fields the temperature test of Section 4 therefore excludes the classical law, but not the traps themselves.

A positive control belongs at lower field. The one used here models escape alone: it assumes that the traps are kept filled and that the film is much thicker than the distance to the barrier top, 5.8 nm at 0.2 MV/cm. Since $\theta=\pi(F/1.53)^{3/4}$, with $F$ in MV/cm, the parabolic gain is 1.08 at 0.2 MV/cm and 1.39 at 0.5 MV/cm. The full integral for a 1.0 eV trap gives 1.079 and 1.368. The growth of the gain steepens the plot by

$$\frac{\ln(1.368/1.079)}{\sqrt{0.5}-\sqrt{0.2}}=0.91,$$

which accounts for the fitted slope of 21.02 instead of 20.11. The inferred $K$ is 1.95 at 300 K and 2.00 at 400 K. It lies 6 to 9% below the input 2.13, and it stays nearly constant on heating. These are WKB values; solving the Schrödinger equation directly gives gains of 1.06 and 1.32 and raises both values of $K$ by about 0.015. The tunnelling current fails that second requirement. The control must stay well below the field limit: the gain grows ever faster towards it, and at 300 K the inferred $K$ leaves the accepted interval before the limit is reached.

This control allows escape only along the field. If the classical rate is averaged over the downfield hemisphere, the lowering at angle $\alpha$ is $\beta\sqrt{F\cos\alpha}$. With $b=\beta\sqrt F/kT$ and $v=\cos\alpha$, the average is

$$\int_0^1e^{b\sqrt v}dv=\frac{2[(b-1)e^b+1]}{b^2}.$$

At 0.35 MV/cm and 300 K, $b\simeq12$ and the final 1 is negligible. The slope falls by $[2-b/(b-1)]/\sqrt F\simeq1.5$, which raises the inferred $K$ by about 17%, to 2.5. For $K=3.9$, $b\simeq8.8$ and the same average raises the inferred value to about 4.8, slightly above the accepted interval. That interval was set for escape along the field, so a value just above its upper end does not by itself exclude the classical law.

**7. How far the example represents a real oxide**

The index, static constant, 3.1 eV barrier and tunnelling mass are rough typical values for SiO₂ on silicon. The 1.0 eV contact barrier is a model value far below the silicon one. Raising it to 3.1 eV at fixed lowering would reduce Schottky emission at 300 K by $e^{2.1/0.02585}$, about $10^{35}$. At the low fields of the trap control, neither Schottky emission nor Fowler-Nordheim tunnelling from such a contact could replace the electrons leaving the traps. The control is therefore a model calculation, not a proposed steady measurement on this oxide. The upper field, 9.2 MV/cm, is 0.92 of a rough breakdown field of 10 MV/cm, so stress during the measurement may alter a real sample.

The triangular barrier omits the image force. Including it multiplies the current at 8.7 MV/cm by 12, yet changes the implied $K$ only from 2.33 to 2.39 at 300 K, and from 1.35 to 1.38 at 400 K. Lowering the injection barrier to 2.9 eV moves the 300 K value to 2.83.

Real oxides also trap charge, which breaks the assumption of a uniform field. If the field is read high by a constant factor $g$, then $\sqrt F$ is stretched by $\sqrt g$, $m$ falls by $\sqrt g$, and $K$ rises by $g$. A 5% error takes 2.33 to 2.45. Charge that builds up during the sweep is not a constant factor and can also bend the plot. Quantised accumulation layers and tunnelling through several traps are not treated here.

**Requested revision.** The authors should report the permittivity implied by their slope, with the field uncertainty and an independent reason for their value of $r$. They should repeat the sweep at a second temperature over the same fields, and compare those fields with the limit $\hbar\omega=2\pi kT$. A $K$ below the accepted interval or far above it, or one that drifts strongly with temperature while $r$ stays fixed, would exclude the classical Poole-Frenkel law with constant mobility and a free-electron density low enough for the assumed $r$ to hold. It would not exclude trap escape assisted by tunnelling. A reasonable and stable $K$ well below the field limit would support the classical law if the contacts can supply the measured current, but would not exclude mechanisms that have not been compared. The numerical output gives the values for each case.

## Computed values

```
Inputs: index 1.46, static K 3.9, mass 0.42 m0
Injection barrier 3.1 eV; rough breakdown 10.0 MV/cm
Contact barrier 1.0 eV; trap depth 1.0 eV
Temperatures 300 K and 400 K
kT at each temperature: 0.02585 and 0.03447 eV
Optical K = index squared: 2.132
Accepted K range: 1.81 to 4.48
PF beta: 0.5198 eV per sqrt(MV/cm)
Ideal PF slope, r=1, 300 K: 20.11 per sqrt(MV/cm)
Ideal PF slope, r=1, 400 K: 15.08 per sqrt(MV/cm)
r without compensation: 2.000; with 10%: 1.000
Free fraction without compensation: 1.53e-06
r when compensation equals that fraction: 1.382
FN constant B: 241.6 MV/cm
FN 300 K, 5.8 to 6.6 MV/cm:
  J from 5.19e-11 to 9.24e-09 A/cm2
  slope 31.42 per sqrt(MV/cm), R2 0.99930, K 0.873
FN 300 K, 8.2 to 9.2 MV/cm:
  J from 1.56e-05 to 4.59e-04 A/cm2
  slope 19.24 per sqrt(MV/cm), R2 0.99944, K 2.329
FN 400 K, 8.2 to 9.2 MV/cm:
  J from 1.91e-05 to 5.36e-04 A/cm2
  slope 18.97 per sqrt(MV/cm), R2 0.99946, K 1.348
Schottky 300 K, 0.2 to 0.5 MV/cm:
  J from 1.78e-08 to 3.87e-07 A/cm2
  slope 8.34 per sqrt(MV/cm), R2 0.99668, K 12.399
Local FN slope at 6.2 and 8.7 MV/cm: 32.11, 19.51
Schottky K if r=2 is assumed: 3.100
Trap control 300 K, 0.2 to 0.5 MV/cm: slope 21.02,
  R2 0.99996, K 1.951
Trap control 400 K, 0.2 to 0.5 MV/cm: slope 15.58,
  R2 0.99998, K 1.998
FN with image force, 8.2 to 9.2 MV/cm: K 2.387 at 300 K
  and K 1.382 at 400 K
  image force multiplies J at 8.7 MV/cm by 12.4
FN with barrier 2.9 eV, same window: K 2.828
FN K at 300 K if field is read 5% high: 2.446
Highest field / rough breakdown field: 0.92
J(400 K)/J(300 K) at 8.7 MV/cm, FN: 1.19
Same ratio, classical PF, 2.5 eV trap: 1.15e+04
Trap barrier top at 0.35 MV/cm: 4.39 nm from trap
Thermal crossing time: 42 fs
Lattice periods (0.06, 0.13 eV): 69, 32 fs
Tunnelling gain of trap rate at 0.2 MV/cm: 1.079
Tunnelling gain of trap rate at 0.5 MV/cm: 1.368
Field where hbar omega = 2 pi kT, 300 K: 1.53 MV/cm
Tunnelling gain, 2.5 eV trap, 8.7 MV/cm: 3.27e+11
```
